Notes on the isothermal-wall premise behind the longitudinal-roll threshold

The result I am examining: in Boussinesq plane Poiseuille flow heated from below, streamwise-uniform disturbances have the neutral curve of the gas at rest. Between rigid isothermal plates, longitudinal rolls therefore start at Ra = 1708 for every Reynolds number. The premise I drop is "isothermal". A real plate has a finite conductivity, so I let the gas-side face temperature respond to the roll and ask what happens to the threshold.

1. Setting and conventions

The gas fills −1/2 < z < 1/2 in units of the channel height h, with z upward, x along the flow and y across it. The plates are unbounded in x and y. Time is in units of h²/κ, velocity in κ/h, and temperature in ΔT, the difference between the two gas-side faces. Then

Ra = gβΔT h³/(νκ), Pr = ν/κ.

Gas properties are constant apart from the buoyancy term, and viscous heating is left out. The base state is a parallel flow U(z) with a temperature that falls linearly upward with slope −1.

For disturbances that do not depend on x, the linear equations are

∂u/∂t + wU′ = Pr ∇²u
∂(∇²w)/∂t = Pr ∇⁴w + Pr Ra ∂²θ/∂y²
∂θ/∂t = w + ∇²θ.

The terms U∂/∂x have dropped out. U survives in the first equation, where w drives u, but u does not feed back on w or θ. If w = θ = 0, what remains is diffusion of u between no-slip plates, which decays. So growth is decided by the pair (w, θ), which contains no U.

No thermal wall condition was used in this step. The throughflow independence will therefore survive any wall condition that itself does not involve U. The number 1708 is another matter.

2. Where "isothermal" enters

I take w = W(z) cos(ay) and θ = Θ(z) cos(ay), with D = d/dz and L = D² − a². At zero growth rate,

(1) L²W = Ra a² Θ
(2) LΘ = −W

with W = DW = 0 at both faces. Two more conditions are needed, and the isothermal premise supplies them: Θ = 0 at z = ±1/2.

Now let each plate have thickness ℓ and conductivity k_w, with its outer face held at a fixed temperature. Write δ = ℓ/h and r = k_g/k_w, where k_g is the gas conductivity. The steady disturbance in the plate obeys LΘ_w = 0 and vanishes at the outer face, so at distance ζ from the gas it is proportional to sinh[a(δ − ζ)]. Continuity of temperature and heat flux gives

(3) Θ = −ε_u DΘ at the top, Θ = +ε_l DΘ at the bottom,
(4) ε = r tanh(aδ)/a for each plate.

The isothermal case is ε = 0. For aδ → 0, ε tends to rδ, the thermal resistance of the plate relative to that of the gas layer. For a thick plate it tends to r/a, because the disturbance then decays inside the plate.

I still have to justify setting the growth rate σ to zero, since the plates store heat. Multiply the w equation by W* and the heat equations of gas and plates by the conjugate temperature, then integrate. The interface fluxes cancel, leaving

I₂ + (σ/Pr) I₁ = Ra a² (J₁ + σ* J₀).

Here I₁, I₂, J₀ and J₁ are positive integrals, and J₀ and J₁ include the plates. The imaginary part is Im σ · (I₁/Pr + Ra a² J₀) = 0. For Ra > 0, σ is therefore real, and neutral means σ = 0. Heat storage in the plates drops out of the neutral problem.

3. The isothermal solution

Combining (1) and (2) gives L³W = −Ra a² W. Define s > 0 by s³ = Ra a². The possible values of L are −s and s exp(±iπ/3). With

q₀² = s − a², q² = a² + s exp(iπ/3), ω = exp(2πi/3),

the even solution that satisfies W = Θ = 0 at the faces is

W₀ = cos(q₀z)/cos(q₀/2) + 2 Re[ω cosh(qz)/cosh(q/2)]
sΘ₀ = cos(q₀z)/cos(q₀/2) + 2 Re[ω² cosh(qz)/cosh(q/2)].

Both vanish at z = ±1/2 because 1 + ω + ω² = 0. The remaining condition DW₀ = 0 is the neutral curve:

(5) q₀ tan(q₀/2) = 2 Re[ω q tanh(q/2)].

Minimising Ra over a gives a_c = 3.116 and Ra₀ = 1708. A separate polynomial calculation, which admits both even and odd modes at a_c, returns 1708.

4. The first correction

I compare the isothermal solution (W₀, Θ₀, Ra₀) with the finite-plate solution (W, Θ, Ra) at the same a. Both velocities satisfy the rigid conditions, so L² can be moved from one to the other by parts:

Ra ∫W₀Θ dz = Ra₀ ∫WΘ₀ dz.

For the temperatures a boundary term remains. Since Θ₀ = 0 at the faces,

∫(Θ₀LΘ − ΘLΘ₀) dz = −[Θ DΘ₀] (top minus bottom).

By (2) the left side is ∫ΘW₀ dz − ∫Θ₀W dz. Inserting (3) on the right and the velocity relation on the left,

(6) (1 − Ra/Ra₀) ∫W₀Θ dz = ε_u (DΘ DΘ₀)_top + ε_l (DΘ DΘ₀)_bottom.

Nothing has been expanded yet. To first order in ε, I replace Θ by Θ₀ in (6). The two wall slopes of Θ₀ have equal squares, so

(7) Ra/Ra₀ = 1 − G(ε_u + ε_l) + O(ε²),
G = (DΘ₀)²_wall / ∫W₀Θ₀ dz.

Multiplying (2) by Θ₀ and integrating gives ∫W₀Θ₀ dz = ∫[(DΘ₀)² + a²Θ₀²] dz. Hence G > 0: compliance of the face temperature lowers the threshold. The mechanism can be read from (3). A face under warm gas warms up too, so it damps the disturbance less than a fixed-temperature face would.

Equation (7) holds at fixed a, while the threshold is a minimum over a. Ra₀(a) is stationary at a_c, so the shift of the critical wavenumber changes the minimum at second order in ε. To first order I can evaluate G and ε at a_c. The integral gives

G = 0.800.

As a check on the factor, I solved the even problem with equal ε on both plates, without expanding. The slope −d(ln Ra)/dε at ε = 0 comes out as 1.601, against 2G = 1.601 from (7).

5. Size in the 25 mm channel

The channel has h = 25 mm and carries H₂ at 20 kPa. I take a mean gas temperature of 800 K and ΔT = 80 K, so ΔT/T = 0.10. The transport data and plates are a model:

- gas conductivity: 0.4 W/(m K), assumed
- gas viscosity: 1.8 × 10⁻⁵ Pa s, assumed
- ceiling: 4 mm thick, 2.5 W/(m K), both assumed
- susceptor: 10 mm thick, 50 W/(m K), both assumed

Both outer faces are held at fixed temperature. Equation (4) at a_c then gives

- ceiling: ε_u = 0.0237, lowering the threshold by 1.9 %
- susceptor: ε_l = 0.00218, lowering it by 0.17 %

The total is a reduction of 2.07 %, from 1708 to 1672. The ceiling supplies the larger part.

To see what the first-order formula leaves out, I solved (1) to (3) with these two unequal plates at a_c, without expanding in ε. That gives Ra = 1675. The gap from (7) is 0.16 % of Ra₀, smaller than the correction itself.

6. Which temperature difference?

The sign of the correction depends on where ΔT is measured. So far it is the difference between the gas-side faces. Suppose I know the outer-face temperatures instead. In the base state the plates and the gas conduct in series, so

ΔT_out = ΔT (1 + r_uδ_u + r_lδ_l).

Let Ra_out be the Rayleigh number formed with ΔT_out and the same h, ν and κ. To first order in r its threshold is

(8) Ra_out/Ra₀ = 1 + Σ rδ [1 − G tanh(aδ)/(aδ)],

with the sum over the two plates and a = a_c. Since G < 1 and tanh(aδ) < aδ, every bracket is positive. The threshold in terms of the outer temperatures therefore goes up, although the threshold in terms of the inner ones goes down. For this channel the rise is 0.81 %, to Ra_out = 1722.

So I must not combine the lowered value from (7) with outer-face temperatures. That would put the shift on the wrong side of 1708.

7. Does it matter for this channel?

I treat the gas as ideal, with β = 1/T, molecular mass 2.016 amu and an assumed heat capacity of 7k_B/2 per molecule at constant pressure. At the stated pressure this gives

Ra = 1.13.

That is below both 1708 and 1672. In the linear model, longitudinal rolls decay at any throughflow rate, and the wall correction does not alter this verdict.

The correction can also be stated as a pressure. With viscosity and conductivity taken as independent of pressure, ν and κ both vary as 1/p, so Ra varies as p². At fixed h, T and ΔT the threshold pressure of the model is

p_c = p (Ra_c/Ra)^(1/2),

where Ra_c is the threshold value. It is 778 kPa with isothermal faces and 770 kPa with the assumed plates. The relative shift in pressure is 1.0 %, about half the shift in Ra, as the square root requires.

8. What I keep from this

Dropping the isothermal premise changes the threshold but not its independence of throughflow. Neither (4) nor (7) contains U, Re or Pr. For thin or well-conducting plates, in the sense ε_u + ε_l ≪ 1, the corrected statement is: longitudinal rolls start at

Ra = Ra₀ [1 − G(ε_u + ε_l)], with ε = (k_g/k_w) tanh(a_cℓ/h)/a_c for each plate,

at every Reynolds number, provided Ra is formed with the gas-side temperature difference.